The efficiency of the bulk photovoltaic effect: a self-study guide

In a crystal without an inversion centre, uniform light can drive a steady current with no junction and no applied voltage. This is the bulk photovoltaic effect. The guide derives the largest fraction of the absorbed light power that such a crystal delivers to a load. At each "Stop and predict", cover the lines below it and write down your answer first.

1. Premises and conventions

The model crystal is a rectangular block with its polar axis along x. Two electrodes cover the end faces at x = 0 and x = L. Light of a single photon energy hν and fixed polarisation travels along z, at right angles to x, through the thickness d. The intensity I is the power per area inside the crystal, so reflection at the surface is already accounted for.

The premises are:

(a) The state is steady, and the illumination does not vary along x.
(b) The contacts are ohmic and have no resistance.
(c) Current flows along x, and diffusion is left out.
(d) The absorption coefficient α, the mobilities and the lifetimes do not depend on the intensity or on the field.
(e) Until section 7, I is also the same at every depth z.

The absorbed power per volume is αI, because absorption reduces the intensity according to −dI/dz = αI.

At zero voltage the light drives the current density GαI. This defines the Glass coefficient G. The direction of +x is chosen along this current, so G is positive.

Let V be the potential at x = L minus the potential at x = 0, and let F = V/L. Current leaves the crystal at x = L, passes through the load and returns at x = 0. A load therefore makes V positive.

2. The current under load

Stop and predict: does the voltage across the load help or hinder the current inside the crystal?

It hinders it. The electric field points from high to low potential, so its x component is −V/L = −F. By Ohm's law it adds the current density −σF, where σ is the conductivity of the illuminated crystal. Hence

J = GαI − σF.   (1)

The characteristic is a straight line. Its two end points are

short circuit, F = 0: Jsc = GαI,
open circuit, J = 0: Foc = GαI/σ and Voc = GαIL/σ.   (2)

At fixed illumination the open-circuit voltage is proportional to the electrode spacing L, since Foc does not contain L.

3. The best operating point

Let A be the area of one electrode. The load receives the power A·J·V. Dividing by the crystal volume A·L gives the output per volume,

p = J·F.

Write u = V/Voc = F/Foc. Equation (1) becomes J = Jsc(1 − u), and so

p = Jsc·Foc·u(1 − u).

Stop and predict: which u gives the largest output, and what fraction of Jsc·Foc is reached there?

Completing the square gives

u(1 − u) = 1/4 − (u − 1/2)².

The square cannot be negative, so the maximum lies at u = 1/2 and has the value 1/4. The fill factor, defined as the maximum of J·V divided by Jsc·Voc, is therefore

FF = 1/4.

With equation (2), the maximum output per volume is

pmax = Jsc·Foc/4 = (GαI)²/(4σ).   (3)

4. Efficiency per absorbed power

Divide equation (3) by the absorbed power per volume, αI:

η = G²αI/(4σ).   (4)

Stop and predict: Voc grows with L. Does η grow with L too?

No. At fixed current density the output A·J·V grows in proportion to V, and at fixed F the voltage grows in proportion to L. The absorbing volume A·L grows by the same factor, so L cancels.

Equation (4) seems to promise an efficiency proportional to I. That conclusion would need a σ that does not change with light. The next step finds out how σ changes.

5. What one absorbed photon does

The number of photons absorbed per volume and time is

g = αI/(hν).

First, the photovoltaic current. Let each absorbed photon shift a charge e by the mean distance R along +x. This R is the shift distance. Consider a plane at right angles to x. A shift of length R carries its charge through the plane if it starts within R on the upstream side. There are gR such events per area and time, so the current density is egR. Averaging over shifts of different lengths leaves the mean R, because the expression is linear in the length. Comparison with GαI gives

G = eR/(hν).   (5)

Second, the conductivity. Let each absorbed photon also create one free electron and one free hole, with mobilities μn and μp and lifetimes τn and τp. In the steady state, generation balances recombination. The excess electron density n then obeys g = n/τn, which gives n = gτn. The excess hole density is likewise gτp. With the abbreviation

μτ = μnτn + μpτp,

the photoconductivity is eμτg. Adding the dark conductivity σd gives

σ = σd + eμτ·αI/(hν).   (6)

6. The efficiency in terms of R and μτ

Stop and predict: insert (5) and (6) into (4). What remains of I when the photoconductivity dominates?

The substitution reads

η = (eR/hν)²·αI / {4[σd + eμτ·αI/(hν)]}.

Take the photoconductivity out of the square bracket as a factor. The product αI cancels against it, together with one factor e/(hν):

η = η₀/(1 + s),   (7)
η₀ = eR²/(4μτ·hν),   (8)
s = σd·hν/(eμτ·αI).   (9)

Here s is the ratio of dark conductivity to photoconductivity. It falls as 1/I, so η rises with intensity and tends to η₀. In the limit s → 0 the efficiency is η₀, which contains neither I nor L nor α. More light drives more current, but it also makes the crystal a better conductor for the current flowing back.

In the same limit, equation (2) becomes

Foc = R/(μτ), Voc = RL/(μτ).   (10)

This has a simple reading. In a field F the two carriers of a pair drift apart by μnτnF + μpτpF = μτF during their lifetimes. At open circuit this distance equals R, so the drift undoes the shift.

Stop and predict: at fixed R and hν, would a larger μτ raise η₀?

It would lower it. Doubling μτ leaves Jsc unchanged and halves Foc, so η₀ is halved. Doubling R doubles both Jsc and Foc, so η₀ becomes four times as large.

An energy account confirms the factor 1/4. At the best point the field is Foc/2, and the shifted charges do the work Jsc·Foc/2 per volume and time against it. Ohmic heating takes σ(Foc/2)² = Jsc·Foc/4. The remaining Jsc·Foc/4 reaches the load, in agreement with equation (3).

7. Light that fades with depth

Now drop premise (e). The intensity at depth z is I(z) = I₀·exp(−αz), where I₀ is the intensity just below the illuminated surface. Let carriers recombine at the depth where they were created, so that equation (1) holds at each depth.

Stop and predict: which quantity in equation (1) stays the same at all depths?

It is F, because each electrode is at one potential and F = V/L. Integrate equation (1) from z = 0 to z = d. The current per width of the block is

K = GΦ − ΣF,   (11)

with the absorbed power per illuminated area

Φ = ∫αI(z)dz = I₀[1 − exp(−αd)]   (12)

and the sheet conductance

Σ = σd·d + eμτΦ/(hν).

In the first term, σd is the dark conductivity and d the thickness. Equation (11) has the form of equation (1), with αI replaced by Φ and σ by Σ. The steps of sections 3 to 6 therefore carry over:

η = η₀/(1 + S), Voc = [RL/(μτ)]/(1 + S), S = σd·d·hν/(eμτΦ).   (13)

For αd → 0, Φ tends to αI₀d and S returns to the s of equation (9). When S → 0, the efficiency per absorbed power is again η₀, whatever the thickness.

8. Numerical illustration: a crystal and a film of tetragonal BaTiO₃

Consider two model samples with the tetragonal BaTiO₃ lattice at 300 K and with the polar axis along c. In the film this axis lies in the plane, from one electrode to the other.

Common data:
Lattice constant c = 4.034 Å (compiled value listed by Wikipedia).
Shift distance R: assumed equal to one lattice constant c.
Photon energy hν = 3.4 eV.
Intensity I₀ = 0.1 W/cm².
Assumed μτ = 10⁻¹⁰ cm²/V.
Assumed α = 10⁴ cm⁻¹.
Assumed σd = 10⁻¹¹ A/(V cm).

Dimensions:
Crystal: L = 1 mm, d = 0.1 mm.
Film: L = 10 µm, d = 200 nm.

Stop and predict: the two samples differ widely in L. Which will differ more, their voltages or their efficiencies?

Equation (5) gives G = 1.19 × 10⁻⁸ cm/V. Equation (10) gives the limiting field Foc = 403 V/cm, and equation (8) gives η₀ = 1.20 × 10⁻⁶.

Equations (12) and (13) then give:

Crystal: Φ = 0.100 W/cm², S = 0.0340, Voc = 39.0 V, η = 1.16 × 10⁻⁶.
Film: Φ = 0.0181 W/cm², S = 3.75 × 10⁻⁴, Voc = 0.403 V, η = 1.20 × 10⁻⁶.

The voltage of the crystal is 96.7 times that of the film, while its efficiency is 0.967 times that of the film. The small difference in efficiency comes from S: the crystal has more dark conductance per absorbed power.

Per power entering the sample, the efficiency is ηΦ/I₀, which is 1.16 × 10⁻⁶ for the crystal and 2.17 × 10⁻⁷ for the film. These values belong to the model with its assumed R, μτ, α and σd. In it, the large voltage of the crystal reflects its electrode spacing, while the efficiency per absorbed power is set by eR²/(4μτ·hν) and reduced by the factor 1/(1 + S).